# True CF4 flow and residence time from a nitrogen-calibrated flow controller: a program that tests the result

```python
"""
Result under test: an N2-calibrated thermal mass-flow controller that reads R
while passing CF4 with conversion factor C delivers C*R. At known pressure p,
volume V and gas temperature T, the residence time inferred from R is C times
the true time tau = p V / (k T Ndot), where Ndot is the molecular flow.
Sensor symbols: K wall conductivity times wall area, q heating per length,
L half-length, F molar flow times molar heat capacity, h gas-wall exchange.
Molecular wavenumbers, gas conductivities and dimensions are rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import bmat, diags, identity
from scipy.sparse.linalg import spsolve

k_B = const.k
R_gas = const.R
T_zero = const.zero_Celsius
p_atm = const.atm
cm_to_K = const.h * const.c * 100.0 / k_B

# Given reading, conversion factor and chamber
reading = 100.0
factor = 0.42
pressure_mTorr = 20.0
volume_L = 20.0
T_gas = 300.0
pressure = pressure_mTorr * 1e-3 * const.torr
volume = volume_L * 1e-3

# ---------- Heat capacities: formula against explicit level sums ----------
gases = {
    "N2": dict(B=2.0, power=1, rot=1.0, modes=[(2330.0, 1)]),
    "CF4": dict(B=0.19, power=2, rot=1.5,
                modes=[(910.0, 1), (440.0, 2), (1280.0, 3), (630.0, 3)]),
}


def cp_formula(name, T):
    gas = gases[name]
    total = 2.5 + gas["rot"]
    for wavenumber, degeneracy in gas["modes"]:
        x = wavenumber * cm_to_K / T
        total += degeneracy * (x / 2 / np.sinh(x / 2))**2
    return total * R_gas


def level_heat_capacity(energy_K, weight, T):
    population = weight * np.exp(-energy_K / T)
    population /= population.sum()
    mean = np.dot(population, energy_K)
    return np.dot(population, (energy_K - mean)**2) / T**2


def cp_levels(name, T, n_levels):
    gas = gases[name]
    J = np.arange(20 * n_levels)
    total = 2.5 + level_heat_capacity(
        gas["B"] * cm_to_K * J * (J + 1), (2.0 * J + 1)**gas["power"], T)
    v = np.arange(n_levels)
    for wavenumber, degeneracy in gas["modes"]:
        total += degeneracy * level_heat_capacity(
            wavenumber * cm_to_K * v, np.ones(n_levels), T)
    return total * R_gas


peak_rise = 70.0
T_sensor = 300.0 + 2.0 * peak_rise / 3.0
for name in gases:
    for T in (300.0, T_sensor, 400.0):
        assert abs(cp_levels(name, T, 40) / cp_formula(name, T) - 1) < 1e-4
level_shift = abs(cp_levels("CF4", T_sensor, 20)
                  - cp_levels("CF4", T_sensor, 10))
assert level_shift < 1e-3
cp_N2 = cp_formula("N2", T_sensor)
cp_CF4 = cp_formula("CF4", T_sensor)
factor_300 = cp_formula("N2", 300.0) / cp_formula("CF4", 300.0)
factor_model = cp_N2 / cp_CF4
T_match = brentq(lambda T: cp_formula("N2", T) / cp_formula("CF4", T)
                 - factor, 250.0, 600.0)

# ---------- Capillary sensor with separate wall and gas temperatures ----------
L = 15e-3
bore = 0.30e-3
wall = 0.05e-3
steel_conductivity = 16.0
K = steel_conductivity * np.pi * (bore + wall) * wall
q = 2.0 * K * peak_rise / L**2
nusselt = 4.0
h_N2 = nusselt * np.pi * 0.028
h_CF4 = nusselt * np.pi * 0.018
sccm_mol = p_atm * 1e-6 / (R_gas * T_zero) / 60.0
sensor_flow = 0.5


def sensor_signal(F, h, n=2000):
    dx = 2 * L / n
    one = identity(n)
    previous = diags([np.ones(n - 1)], [-1])
    main = -2.0 * np.ones(n)
    main[[0, -1]] = -3.0
    laplace = diags([np.ones(n - 1), main, np.ones(n - 1)], [-1, 0, 1])
    average = 0.5 * (one + previous)
    matrix = bmat([
        [K / dx * laplace - h * dx * one, h * dx * average],
        [-h * dx * one, F * (one - previous) + h * dx * average]],
        format="csc")
    source = np.concatenate([-q * dx * np.ones(n), np.zeros(n)])
    temperature = spsolve(matrix, source)[:n]
    return temperature[n // 2:].mean() - temperature[:n // 2].mean()


F_N2 = sensor_flow * sccm_mol * cp_N2
signal_N2 = sensor_signal(F_N2, h_N2)
signal_linear = F_N2 * q * L**3 / (12 * K**2)
deviation = signal_N2 / signal_linear - 1
deviation_half = sensor_signal(F_N2 / 2, h_N2) / (signal_linear / 2) - 1
assert abs(deviation) < 0.01
assert 3.5 < deviation / deviation_half < 4.5
matching_flow = brentq(
    lambda flow: sensor_signal(flow * sccm_mol * cp_CF4, h_CF4) - signal_N2,
    0.1 * sensor_flow, 0.9 * sensor_flow, xtol=1e-9)
factor_sensor = matching_flow / sensor_flow
assert abs(factor_sensor / factor_model - 1) < 1e-3

# ---------- Molecular flow and residence time ----------
sccm_rate = p_atm * 1e-6 / (k_B * T_zero) / 60.0
molar_volume = const.value(
    "molar volume of ideal gas (273.15 K, 101.325 kPa)")
assert abs(sccm_rate * 60 * molar_volume / (1e-6 * const.N_A) - 1) < 1e-7
true_flow = factor * reading
rate_true = true_flow * sccm_rate
rate_read = reading * sccm_rate
inventory = pressure * volume / (k_B * T_gas)
tau_true = inventory / rate_true
tau_read = inventory / rate_read


def mean_exit_time(net_rate, exchange_rate, share):
    """Mean time from first cell to pump for a molecule walking in cells."""
    n = len(share)
    walk = np.zeros((n, n))
    for i in range(n):
        content = share[i] * inventory
        if i < n - 1:
            forward = (net_rate + exchange_rate) / content
            walk[i, i] += forward
            walk[i, i + 1] -= forward
        else:
            walk[i, i] += net_rate / content
        if i > 0:
            backward = exchange_rate / content
            walk[i, i] += backward
            walk[i, i - 1] -= backward
    return np.linalg.solve(walk, np.ones(n))[0]


cell_share = np.random.default_rng(3).uniform(0.3, 1.7, 12)
cell_share /= cell_share.sum()
exit_times = []
for mixing in (0.0, 1.0, 50.0):
    time_true = mean_exit_time(rate_true, mixing * rate_true, cell_share)
    time_read = mean_exit_time(rate_read, mixing * rate_true, cell_share)
    exit_times.append(time_true)
    assert abs(time_true / tau_true - 1) < 1e-9
    assert abs(time_read / time_true - factor) < 1e-9
standard_form = (60 * (pressure / p_atm) * (T_zero / T_gas)
                 * volume * 1e6 / true_flow)
assert abs(standard_form / exit_times[1] - 1) < 1e-9

# ---------- Dissociation with a valve that regulates pressure ----------
k_diss = 0.18
feed = 1.0 / tau_true


def reactor(t, y):
    parent, product, pump_rate = y
    return [feed - (k_diss + pump_rate) * parent,
            2 * k_diss * parent - pump_rate * product,
            2.0 * (parent + product - 1.0)]


run = solve_ivp(reactor, (0, 80), [1.0, 0.0, feed], method="LSODA",
                rtol=1e-10, atol=1e-12)
parent, product, pump_rate = run.y[:, -1]
dissociated = 1 - pump_rate * parent / feed
tau_diss = 1 / pump_rate
assert abs(parent + product - 1) < 1e-6
assert abs(tau_diss * (1 + dissociated) / tau_true - 1) < 1e-6


def inferred_k(tau):
    return dissociated * (1 + dissociated) / ((1 - dissociated) * tau)


assert abs(inferred_k(tau_true) / k_diss - 1) < 1e-5

# ---------- Sizes of neglected effects ----------
T_hot = 450.0
tau_hot = pressure * volume / (k_B * T_hot * rate_true)
tau_ref20 = tau_true * (T_zero + 20.0) / T_zero
tau_model_factor = inventory / (factor_model * reading * sccm_rate)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


def percent(new, old):
    return 100 * (new / old - 1)


show("Controller reading", reading, "sccm")
show("Supplied conversion factor", factor)
show("Chamber pressure", pressure_mTorr, "mTorr")
show("Chamber volume", volume_L, "L")
show("Gas temperature", T_gas, "K")
show("One sccm", sccm_rate, "molecules/s", ".4e")
show("True CF4 flow", true_flow, "sccm")
show("True CF4 molecular flow", rate_true, "molecules/s", ".4e")
show("Flow if reading is believed", rate_read, "molecules/s", ".4e")
show("Wrong flow from dividing by factor", reading / factor, "sccm")
show("Molecules in chamber", inventory, "", ".4e")
show("True residence time", tau_true, "s")
show("Inferred residence time", tau_read, "s")
show("Error of inferred time", percent(tau_read, tau_true), "%")
show("True time / inferred time", tau_true / tau_read)
show("True pumping speed", volume_L / tau_true, "L/s")
show("Inferred pumping speed", volume_L / tau_read, "L/s")
show("Cell walk, no back-mixing: mean time", exit_times[0], "s")
show("Cell walk, strong back-mixing: mean time", exit_times[2], "s")
show("Sensor half-length", L * 1e3, "mm")
show("Sensor bore", bore * 1e3, "mm")
show("Sensor wall thickness", wall * 1e3, "mm")
show("Sensor peak temperature rise", peak_rise, "K")
show("Sensor mean temperature", T_sensor, "K")
show("N2 flow through sensor", sensor_flow, "sccm")
show("N2 heat capacity at sensor mean", cp_N2, "J/(mol K)")
show("CF4 heat capacity at sensor mean", cp_CF4, "J/(mol K)")
show("CF4 shift, 10 to 20 vib. levels", level_shift, "J/(mol K)", ".1e")
show("Sensor signal, numerical", signal_N2, "K")
show("Sensor signal, linear formula", signal_linear, "K")
show("Numerical minus linear signal", 100 * deviation, "%", ".3f")
show("Same at half flow", 100 * deviation_half, "%", ".3f")
show("Heat-capacity ratio at 300 K", factor_300)
show("Heat-capacity ratio at sensor mean", factor_model)
show("Factor from equal sensor signals", factor_sensor)
show("Temperature where ratio equals factor", T_match, "K")
show("Flow using sensor-mean ratio", factor_model * reading, "sccm")
show("Time change using that ratio",
     percent(tau_model_factor, tau_true), "%")
show("Heated gas temperature", T_hot, "K")
show("Residence time in heated gas", tau_hot, "s")
show("Time change from gas heating", percent(tau_hot, tau_true), "%")
show("Time change for 20 C sccm reference",
     percent(tau_ref20, tau_true), "%")
show("Chosen dissociation rate", k_diss, "1/s")
show("Dissociated fraction of feed", 100 * dissociated, "%")
show("Chamber particles / pump-out rate, dissociating", tau_diss, "s")
show("Time change from dissociation", percent(tau_diss, tau_true), "%")
show("Dissociation rate inferred from reading", inferred_k(tau_read), "1/s")
print("all assertions hold")
```

Output:

```
Controller reading: 100 sccm
Supplied conversion factor: 0.42
Chamber pressure: 20 mTorr
Chamber volume: 20 L
Gas temperature: 300 K
One sccm: 4.4780e+17 molecules/s
True CF4 flow: 42 sccm
True CF4 molecular flow: 1.8807e+19 molecules/s
Flow if reading is believed: 4.4780e+19 molecules/s
Wrong flow from dividing by factor: 238.1 sccm
Molecules in chamber: 1.2875e+19
True residence time: 0.6846 s
Inferred residence time: 0.2875 s
Error of inferred time: -58 %
True time / inferred time: 2.381
True pumping speed: 29.21 L/s
Inferred pumping speed: 69.56 L/s
Cell walk, no back-mixing: mean time: 0.6846 s
Cell walk, strong back-mixing: mean time: 0.6846 s
Sensor half-length: 15 mm
Sensor bore: 0.3 mm
Sensor wall thickness: 0.05 mm
Sensor peak temperature rise: 70 K
Sensor mean temperature: 346.7 K
N2 flow through sensor: 0.5 sccm
N2 heat capacity at sensor mean: 29.15 J/(mol K)
CF4 heat capacity at sensor mean: 66.82 J/(mol K)
CF4 shift, 10 to 20 vib. levels: 6.5e-05 J/(mol K)
Sensor signal, numerical: 2.147 K
Sensor signal, linear formula: 2.156 K
Numerical minus linear signal: -0.418 %
Same at half flow: -0.105 %
Heat-capacity ratio at 300 K: 0.4754
Heat-capacity ratio at sensor mean: 0.4362
Factor from equal sensor signals: 0.4364
Temperature where ratio equals factor: 371.1 K
Flow using sensor-mean ratio: 43.62 sccm
Time change using that ratio: -3.717 %
Heated gas temperature: 450 K
Residence time in heated gas: 0.4564 s
Time change from gas heating: -33.33 %
Time change for 20 C sccm reference: 7.322 %
Chosen dissociation rate: 0.18 1/s
Dissociated fraction of feed: 10.07 %
Chamber particles / pump-out rate, dissociating: 0.622 s
Time change from dissociation: -9.147 %
Dissociation rate inferred from reading: 0.4286 1/s
all assertions hold
```
